\section*{Choosing the Mixing Factor for a Self-Consistent Semiconductor Optical Amplifier}

\section{One density and one wave}

A semiconductor optical amplifier has length $L$ and active cross-section $a$. Suppose first that a single carrier density $n$ describes all of it and that one light wave crosses it once. Current $I$ supplies $j=I/(qaL)$ carriers per volume and time. They recombine at a rate $r(n)$ or are used up by stimulated emission. With material gain $g(n)$, confinement factor $\Gamma$ and mean photon rate $S$ (photons per second through the cross-section),
\begin{equation}
j=r(n)+\frac{\Gamma}{a}\,g(n)\,S .
\label{eq:lumped}
\end{equation}
The photon rate depends on the density in turn. For scattering loss $\alpha$ and entering rate $F_0$, averaging $F_0e^{(\Gamma g-\alpha)z}$ over the length gives
\begin{equation}
S(n)=F_0\,\varphi_1(x),\qquad \varphi_1(x)=\frac{e^x-1}{x},\qquad x=(\Gamma g-\alpha)L .
\end{equation}

The simplest loop computes $S$ from the old density, solves (\ref{eq:lumped}) with $S$ frozen, and calls the root $\Phi(n)$. Differentiating the balance at the fixed point $\Phi(n)=n$, with primes for $d/dn$, gives
\begin{equation}
\Big(r'+\frac{\Gamma}{a}g'S\Big)\Phi'+\frac{\Gamma}{a}g\,S'=0 .
\end{equation}
Since $S'=S\,\Gamma Lg'\,\ell(x)$, where $\ell=d\ln\varphi_1/dx=1/(1-e^{-x})-1/x>0$,
\begin{equation}
\Phi'=-\sigma\,\Gamma gL\,\ell(x),\qquad
\sigma=\frac{(\Gamma/a)g'S}{r'+(\Gamma/a)g'S}.
\label{eq:slope}
\end{equation}
For $g>0$ the slope is negative: too high a density makes too much light, which makes the next density too low. A mixing factor $\theta$ tames this alternation,
\begin{equation}
n\leftarrow n+\theta\,[\Phi(n)-n].
\label{eq:mix}
\end{equation}
A small error is then multiplied by $1-\theta(1-\Phi')$ in each round, so the loop converges locally for $0<\theta<2/(1+|\Phi'|)$.

Under strong saturation $\sigma\to1$. With $\Gamma gL=6.5$ and $\alpha L=1$, so that $x=5.5$ and $\ell=0.82$, one finds $|\Phi'|=5.3$ and $\theta<0.32$. Unmixed exchange would fail in this limit; at weaker saturation $\sigma$ is smaller and the bound on $\theta$ is milder. The example is an extreme, because saturation strong enough for $\sigma\approx1$ also lowers $\Gamma gL$. The amplifier worked out below, treated as one cell with the signal alone, has the bound 0.98 at $-20$~dBm input ($\Gamma gL=7.0$) and 0.77 at 0~dBm ($\Gamma gL=3.2$).

Electronic-structure programs offer the same setting as linear density mixing: $n$ is then the electron density, and $\Phi$ the map from input to output density. The error analysis carries over; the numerical limits do not, because they depend on $\Phi$. The full amplifier shows what fixes the limit once the density varies in space.

\section{What the loop has to solve}

\subsection{Gain and spontaneous emission}

The bands are parabolic, optical transitions conserve crystal momentum, electrons and holes have equal density, and each band is in equilibrium with itself. Let $f_c$ and $f_h$ be the electron and hole occupations of the states joined by photon energy $E$. Stimulated emission needs both particles, and absorption needs both to be missing:
\begin{equation}
e=g_0f_cf_h,\qquad g=g_0[f_cf_h-(1-f_c)(1-f_h)]=g_0(f_c+f_h-1),
\end{equation}
with $g_0=A\sqrt{E-E_g}$ above the gap $E_g$. Write $f_c=1/(1+u)$ and $f_h=1/(1+v)$. Then
\begin{equation}
f_c+f_h-1=\frac{(1+v)+(1+u)-(1+u)(1+v)}{(1+u)(1+v)}=\frac{1-uv}{(1+u)(1+v)} .
\end{equation}
The electron and hole energies and the gap add up to $E$, so $uv=e^{(E-\Delta F)/kT}$, where $\Delta F$ is the separation of the quasi-Fermi levels. Therefore
\begin{equation}
\frac{e}{g}=\frac{1}{1-e^{(E-\Delta F)/kT}} .
\label{eq:ratio}
\end{equation}

Spontaneous emission into a mode equals stimulated emission by one photon, at the rate $v_g\Gamma e$, where $v_g$ is the group velocity. A guide section of length $\ell_0$ has modes spaced by $2\pi/\ell_0$ in wave number. A frequency slice $\Delta\nu$ spans $2\pi\Delta\nu/v_g$, hence $\ell_0\Delta\nu/v_g$ modes per direction and polarization. Multiplying, dividing by $\ell_0$ and counting two polarizations with equal gain and confinement gives the source per length
\begin{equation}
s=2\,\Gamma e\,\Delta\nu .
\label{eq:source}
\end{equation}

In the bulk, with refractive index $N$, the mode density per volume is $k^2dk/\pi^2$. With $k=2\pi N\nu/c$ in the prefactor and $dk=2\pi d\nu/v_g$, the group velocity cancels again:
\begin{equation}
R_{\rm sp}=\int v_g e\,\frac{k^2}{\pi^2}\,dk=\int e\,\frac{8\pi N^2\nu^2}{c^2}\,d\nu .
\end{equation}
The recombination rate is $r=A_{\rm t}n+R_{\rm sp}+Cn^3$, for traps, radiation and the Auger process. The guide is assumed to redirect part of $R_{\rm sp}$ without changing its total. Guided spontaneous emission is thus already contained in $r$ and must not be added again.

\subsection{Transport and facets}

In each slice the forward rate $F$ and backward rate $B$ obey
\begin{equation}
\frac{dF}{dz}=\kappa F+s,\qquad -\frac{dB}{dz}=\kappa B+s,\qquad \kappa=\Gamma g-\alpha .
\label{eq:transport}
\end{equation}
The signal is one more channel, with $s=0$. In a long absorbing guide with $\alpha=0$ the derivative vanishes, and (\ref{eq:ratio}) gives
\begin{equation}
F=\frac{s}{-\Gamma g}=\frac{2\Delta\nu}{e^{(E-\Delta F)/kT}-1}.
\end{equation}
For $\Delta F=0$ this is the thermal photon rate, which confirms the factor in (\ref{eq:source}). A test with a 0.5~cm guide at $10^{18}$~cm$^{-3}$ reproduced this limit in the strongly absorbing slices to a relative $10^{-8}$.

Facets of reflectivity $R$ impose $F(0)=P+RB(0)$ and $B(L)=RF(L)$, where $P$ is the coupled input. Adding powers in this way is a fringe average at a fixed density profile. Let $G$ be the single-pass power gain. Successive round trips multiply the field amplitude by $\rho e^{i\phi}$ with $\rho=RG$, and
\begin{equation}
\Big\langle\Big|\sum_{m\ge0}(\rho e^{i\phi})^m\Big|^2\Big\rangle_\phi=\sum_{m\ge0}\rho^{2m}=\frac{1}{1-R^2G^2},
\end{equation}
because terms with different $m$ average to zero. The sum over reflected powers has the same value. Both need $RG<1$; at $RG=1$ the device reaches the laser threshold and this description ends. A narrow-line signal sees its own point on the fringe, not the average.

\subsection{Cells that conserve photons}

Divide the guide into cells of length $h$ with constant density, and let $x=\kappa h$ from here on. Inside a cell $F(\zeta)=F_{\rm in}e^{\kappa\zeta}+s(e^{\kappa\zeta}-1)/\kappa$. Its end value and its mean are
\begin{align}
F_{\rm out}&=F_{\rm in}e^x+sh\,\varphi_1(x),\\
\bar F&=F_{\rm in}\varphi_1(x)+sh\,\varphi_2(x),\qquad \varphi_2=\frac{e^x-1-x}{x^2}.
\end{align}
Since $x\varphi_1=e^x-1$ and $x\varphi_2=\varphi_1-1$,
\begin{equation}
x\bar F+sh=F_{\rm in}(e^x-1)+sh\,\varphi_1=F_{\rm out}-F_{\rm in}.
\label{eq:cell}
\end{equation}
The carrier balance of each cell, without diffusion between cells, is
\begin{equation}
j=r(n)+\frac{\Gamma}{a}\sum_k g_k(n)\,(\bar F_k+\bar B_k).
\label{eq:balance}
\end{equation}

Sum (\ref{eq:cell}) and its backward twin over cells and channels. Interior terms cancel in pairs, and the facet conditions turn the ends into
\begin{equation}
F(L)-F(0)+B(0)-B(L)=(1-R)[F(L)+B(0)]-P .
\end{equation}
Hence, with $\Sigma$ over cells and channels,
\begin{equation}
(1-R)[F(L)+B(0)]-P=\Sigma\,(\Gamma g-\alpha)h(\bar F+\bar B)+\Sigma\,2sh .
\end{equation}
Multiplying (\ref{eq:balance}) by $ah$ and summing gives $\Sigma\,\Gamma gh(\bar F+\bar B)=I/q-\sum ahr$. Inserting this and rearranging,
\begin{equation}
\frac Iq+P=\Big[\sum ahr-\Sigma\,2sh\Big]+(1-R)[F(L)+B(0)]+\Sigma\,\alpha h(\bar F+\bar B).
\label{eq:budget}
\end{equation}
Supply equals recombination outside the guide, plus output, plus scattering. This holds for any $h$ once (\ref{eq:balance}) is satisfied. The budget therefore tests convergence and bookkeeping, not the fineness of the mesh.

\section{The mixing factor in the full problem}

With the photon rates frozen, the right side of (\ref{eq:balance}) rises with $n$, because $f_c$, $f_h$ and $r$ all rise. Each cell then has one root, and $\Phi$ is well defined. Let $\mathcal R$ be the left side of (\ref{eq:balance}) minus the right side. Let $D$ be its derivative at frozen photon rates, a diagonal matrix, and $J$ its full derivative. The implicit definition of $\Phi$ gives
\begin{equation}
D\Phi'+(J-D)=0\quad\Rightarrow\quad \Phi'=1-D^{-1}J ,
\end{equation}
so that (\ref{eq:mix}) multiplies a small error vector by $1-\theta D^{-1}J$. For an eigenvalue $\mu$ of $D^{-1}J$, decay requires
\begin{equation}
|1-\theta\mu|^2=1-2\theta\,{\rm Re}\,\mu+\theta^2|\mu|^2<1 .
\end{equation}
If all ${\rm Re}\,\mu>0$, the condition on $\theta>0$ is
\begin{equation}
\theta<\theta_{\max}=\min_\mu\frac{2\,{\rm Re}\,\mu}{|\mu|^2}.
\label{eq:limit}
\end{equation}
If the eigenvalues are real, the slowest error decays fastest when the two extreme factors are equal and opposite, $1-\theta\mu_{\min}=-(1-\theta\mu_{\max})$, or $\theta=2/(\mu_{\min}+\mu_{\max})$.

A one-way wave is an instructive second case. Without backward light and reflection, the photon rate in a cell depends on that cell and those before it. $\Phi'$ is then triangular and its eigenvalues are its diagonal entries. Each follows from (\ref{eq:slope}) with $L$ replaced by $h$, and vanishes as $h\to0$. All $\mu$ tend to 1 and $\theta_{\max}$ tends to 2, however strong the saturation. The low limit of the opening case came from forcing one density on the whole guide, together with the assumption $\sigma=1$. On a fine mesh, a lower limit needs light that carries information both ways, and counter-propagating spontaneous emission provides it; facet reflection does so more weakly. For the amplifier below with 40 cells, $\theta_{\max}$ is 1.94 for the signal alone, 1.56 with reflection $R=10^{-5}$ added, and 1.12 with spontaneous emission in both directions but no reflection. Eigenvalues govern the late rounds; early errors may first grow as they travel along the guide, and strongly so near the limit. For the one-way signal in that amplifier the worst-case growth is a factor of about 2 at $\theta=1$, about 10 at $\theta=1.5$ and about $10^4$ at $\theta=1.8$ (more than $10^6$ at 0~dBm input), so the usable $\theta$ stays well below 2.

\section{A worked amplifier}

The model has $L=500$~\textmu m, width 1.5~\textmu m, thickness 0.15~\textmu m, $\Gamma=0.2$, $\alpha=20$~cm$^{-1}$ and $R=10^{-5}$. The gap is 0.77~eV, the band masses are 0.045 and 0.45 electron masses, $T=300$~K, $A=2.5\times10^4$~cm$^{-1}$eV$^{-1/2}$, $N=3.5$, $A_{\rm t}=10^8$~s$^{-1}$ and $C=7\times10^{-29}$~cm$^6$/s. The signal lies at 1550~nm with $-20$~dBm input, and the current is 25~mA. There are 40 cells, and 40 slices of 4~meV from the gap upwards. Each slice spans 0.967~THz, about 12 fringes of 81~GHz, as the fringe average requires.

The supply is
\begin{equation}
j=\frac{1.560\times10^{17}\ {\rm s^{-1}}}{1.125\times10^{-10}\ {\rm cm^3}}=1.387\times10^{27}\ {\rm cm^{-3}s^{-1}} .
\end{equation}
The converged density is 1.74 at the input, 1.91 in the middle and 1.42 at the output, in $10^{18}$~cm$^{-3}$. The signal gain is 23.9~dB and the signal output 3.9~dBm. With $\ln G=23.94/4.343=5.51$, the mean material gain is $(5.51/0.05+20)/0.2=651$~cm$^{-1}$. The gain at the mean density is 660~cm$^{-1}$; the two differ because gain is not linear in density.

In units of $10^{17}$~s$^{-1}$, the two sides of (\ref{eq:budget}) are
\begin{equation}
1.56038+0.00078=1.56116,\qquad 1.13972+0.34135+0.08008=1.56115,
\end{equation}
equal to within rounding. Of the supply, 73\% recombines outside the guide, 22\% leaves as light and 5\% is scattered. Guided spontaneous emission amounts to $1.11\times10^{15}$~s$^{-1}$; counting it twice would misplace 0.7\% of the supply. This counts the 0.16~eV covered by the slices; a window of 0.36~eV raises it to $1.20\times10^{15}$~s$^{-1}$, or 0.8\%, and the gain by 0.005~dB.

\subsection{Setting the mixing factor}

Here $\theta_{\max}=1.11$, so unmixed exchange, $\theta=1$, converges locally. The margin is small: if the limiting eigenvalue is real, it is $2/1.113=1.80$, and its error shrinks by a factor of 0.80 per unmixed round.

Two tests bracketed the limit. The solution, found separately by Newton's method with $J$, was disturbed by at most $10^{-5}$ (densities in $10^{18}$~cm$^{-3}$). At $0.85\,\theta_{\max}$ the distance fell below $10^{-6}$; at $1.15\,\theta_{\max}$ it grew beyond $10^{-3}$. From a uniform density of 1.0, far from the solution, $\theta=\theta_{\max}/2=0.56$ reached a distance of $5\times10^{-10}$ in 29 rounds. That is an average factor of about 0.48 per round, close to the $1-0.56=0.44$ of an error with $\mu=1$.

This suggests the following practice for loops of this kind.
\begin{itemize}
\item If errors alternate in sign and grow, reduce $\theta$: a large $\mu$ is in control. If they shrink slowly without alternating, $\theta$ may be raised, but not beyond $\theta_{\max}$.
\item Near a solution, estimate $\theta_{\max}$ from (\ref{eq:limit}) and start at about half of it. For real eigenvalues no error factor is then negative, since $\theta\mu\le1$.
\item Recompute the limit when current, input or reflectivity changes. For a given loop $\Phi$, it depends on the solution.
\item If $\theta_{\max}$ is very small, use Newton's method, which uses the full $J$.
\end{itemize}

\subsection{Setting the mesh and the slices}

With 20, 40 and 80 cells the gain is 23.9382, 23.9356 and 23.9350~dB. Successive differences have the ratio 3.99, as for an error proportional to $h^2$, so the mesh error at 40 cells is about 0.001~dB. As a further test, the 80-cell density was interpolated and (\ref{eq:transport}) was integrated with adaptive steps. The pointwise balance then held to $4\times10^{-5}$ of the supply $j$, and the output signal agreed to a relative $9\times10^{-5}$.

With 10 cells the budget still closes to rounding, though the gain is off by 0.013~dB. Replacing $\bar F$ by the average of the two edge values leaves 0.44\% of the supply unaccounted for. The size can be estimated. For $s=0$ the edge average exceeds the true mean by the factor
\begin{equation}
\frac{(e^x+1)/2}{(e^x-1)/x}=\frac x2\coth\frac x2\approx1+\frac{x^2}{12}.
\end{equation}
Here $x\approx(0.2\times651-20)\times0.005=0.55$, an excess of 2.5\%. Applied to the net photon gain of about $3.3\times10^{16}$~s$^{-1}$, it gives 0.5\% of the supply. This is slightly high, since the signal is strongest near the output, where $x$ is smaller.

At $-40$~dBm input, 5, 40 and 80 slices give 26.23, 26.26 and 26.26~dB. Few slices suffice for the gain of this device; the emission spectrum can be no finer than the slices. At $-20$~dBm input both emission spectra peak in the slice at 1534.5~nm, which is about 8~nm wide.

\subsection{What spontaneous emission does}

At fixed current and $-40$~dBm input the gain is 26.3~dB. Removing the guided spontaneous source while keeping $r(n)$ unchanged raises it to 31.3~dB. Amplified noise thus costs 5~dB before the signal matters.

\begin{center}
\begin{tabular}{rrrrrr}
input & gain & forward & backward & $n$ first & $n$ last\\
dBm & dB & mW & mW & \multicolumn{2}{c}{$10^{18}$ cm$^{-3}$}\\
$-40$ & 26.3 & 1.72 & 1.73 & 1.64 & 1.64\\
$-30$ & 26.0 & 1.57 & 1.65 & 1.65 & 1.60\\
$-20$ & 23.9 & 0.78 & 1.14 & 1.74 & 1.42\\
$-10$ & 17.5 & 0.14 & 0.32 & 1.91 & 1.27\\
$0$ & 9.0 & 0.03 & 0.06 & 1.70 & 1.22
\end{tabular}
\end{center}
The middle columns give spontaneous emission leaving each end, the last two the densities of the end cells.

Backward emission exceeds forward emission once the signal depletes the output end. Take a slice with $\kappa>0$ throughout, neglect $R$, and let $U(z)=\exp\int_0^z\kappa\,dz'$, so that $dU=\kappa U\,dz$ and $U(L)=G$ for that slice. Then
\begin{equation}
B(0)=\int_0^L sU\,dz=\int_1^G\frac s\kappa\,dU,\qquad
F(L)=\int_0^L s\frac GU\,dz=\int_1^G\frac s\kappa\,\frac{G}{U^2}\,dU .
\end{equation}
Both weights integrate to $G-1$. The forward weight favours $U$ near 1, the input end; the backward weight is uniform in $U$ and favours the output end. The ratio $s/\kappa=2\Delta\nu\,\Gamma e/(\Gamma g-\alpha)$ is larger where the density is lower, by (\ref{eq:ratio}) and because $g$ is smaller there. Slices that absorb in part of the guide also contribute to the excess, but this argument does not cover them.

The first density rises and then falls with input power. At the input facet, backward emission and signal together carry about 1.7~mW at $-40$~dBm, 0.4~mW at $-10$~dBm and 1.1~mW at 0~dBm. The signal first suppresses the backward noise that depletes this end, then depletes it itself.

\section{The model beside a real device}

The parameters are round values, roughly typical of bulk InGaAsP amplifiers near 1550~nm. Fibre coupling losses are left out, as are carrier leakage and absorption that rises with density. The differential gain of the model, $6.6\times10^{-16}$~cm$^2$ at the signal, is about twice the values usually quoted for bulk material, so a real device typically needs more current for the same gain. The model also takes the transition energy as sharp: a line of shape $1/\cosh(\epsilon\tau/\hbar)$, with $\epsilon$ the distance from its centre and $\tau=0.1$~ps, lowers the material gain from 660 to 625~cm$^{-1}$ at fixed density. That is $0.2\times35\times0.05\times4.34=1.5$~dB before the density readjusts. The line shape matters: a Lorentzian of half-width $\hbar/\tau$ would cut the gain by 24\%, 36\% or 50\% if the parabolic bands are followed 0.16, 0.3 or 1~eV above the gap. Its slowly falling wings reach strongly absorbing transitions, which account for 30\%, about half and two thirds of the cut in these three cases. Operation at 320~K, with the gap 7~meV lower and trap and Auger coefficients held fixed, lowers the gain at fixed current by 1.0~dB once the density has readjusted. With rough coefficients, gain compression is 0.3\% at the output, gap narrowing varies along the guide by 2~meV for a shift of $1.6\times10^{-8}\,n^{1/3}$~eV with $n$ in cm$^{-3}$ (4~meV if holes add an equal shift, as is usual), and axial diffusion is below $10^{-5}$ of the supply. Facet ripple, $20\log_{10}[(1+RG)/(1-RG)]$, is 0.04~dB; it grows quickly as $RG$ approaches 1. The program and its output give the values used.

\section*{Table of computed values}
\begin{verbatim}
length 500 um, width 1.50 um, thickness 0.15 um
confinement 0.20, loss 20 1/cm, facet R 1e-05
gap 0.770 eV, masses 0.045, 0.45 m0, T 300 K, kT 25.85 meV
absorption prefactor 2.50e+04 cm^-1 eV^-1/2, index 3.5
trap rate 1.0e+08 1/s, Auger 7.0e-29 cm^6/s
signal 1550 nm = 0.7999 eV, input -20 dBm, current 25 mA
cells 40, slices 40, slice width 4.0 meV = 0.967 THz
fringe spacing 81.0 GHz (group index 3.7)
injection 1.387e+27 cm^-3 s^-1
density input/middle/output 1.7392 1.9058 1.4170 1e18 cm^-3
radiative rate / n^2 at input end 1.395e-10 cm^3/s
signal gain 23.936 dB, output 3.936 dBm
emission forward 0.7755 mW, backward 1.1393 mW
strongest forward slice at 1534.5 nm
strongest backward slice at 1534.5 nm
budget: I/q 1.56038e+17 1/s, coupled input 7.80280e+13 1/s
budget: outside guide 1.13972e+17 1/s, scattered 8.00844e+15 1/s
budget: output 3.41354e+16 1/s, relative defect -3.5e-16
guided spontaneous emission 1.1104e+15 1/s
10 cells, exact mean: gain 23.948 dB, defect 5.0e-16
10 cells, edge mean: gain 23.898 dB, defect 4.39e-03
gain with 20/40/80 cells 23.9382 23.9356 23.9350 dB, ratio 3.99
integrator check: balance 3.9e-05, signal 9.1e-05 (relative)
relaxation limit theta 1.1134; half of it: 29 rounds to 4.7e-10 (1e18 cm^-3)
-40 dBm: gain 26.261 dB; without spontaneous emission 31.259 dB
-40 dBm: gain with 5 slices 26.225 dB, 80 slices 26.261 dB
input dBm | gain dB | forward, backward emission mW | n(0), n(L) 1e18 cm^-3
  -40 | 26.261 | 1.7213, 1.7311 | 1.6434, 1.6376
  -30 | 26.003 | 1.5659, 1.6538 | 1.6539, 1.5995
  -20 | 23.936 | 0.7755, 1.1393 | 1.7392, 1.4170
  -10 | 17.484 | 0.1409, 0.3218 | 1.9148, 1.2700
    0 | 9.019 | 0.0337, 0.0605 | 1.7003, 1.2193
neglected: facet ripple 0.043 dB peak to valley
neglected: diffusion (5 cm^2/s) 6.4e-06 of injection
neglected: gain compression (1e-17 cm^3) 0.28 % at output
neglected: 0.1 ps broadening (6.58 meV): gain 660.0 -> 625.2 1/cm
neglected: gap narrowing varies by 2.05 meV along the guide
neglected: at 320 K (gap 7 meV lower) gain 22.979 dB
\end{verbatim}
